# Velocity renormalization in neutral graphene: bare exchange, static screening and GW: test program

```python
"""Logarithmic velocity renormalization of undoped graphene (Hartree units).

Tests: (1) valence projector, (2) exchange integral for three cutoff shapes by
polar quadrature and by a Legendre series, (3) Fock exchange on the honeycomb
lattice, (4) RPA polarizability from numerical eigenvectors, (5) static and
dynamic GW log coefficients from the unexpanded integrand, (6) velocity flow.
"""
import math
import numpy as np
import mpmath as mp
from scipy.integrate import quad, solve_ivp
from scipy.special import lambertw
from scipy.constants import physical_constants as pc

NF = 4
PI = math.pi
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]], complex)
ID = np.eye(2, dtype=complex)


def dirac(px, py, v):
    px, py = np.asarray(px), np.asarray(py)
    return v * (px[..., None, None] * SX + py[..., None, None] * SY)


def gauss(n, lo, hi):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (hi - lo) * x + 0.5 * (hi + lo), 0.5 * (hi - lo) * w


# (1) projector on the filled band
_, vec = np.linalg.eigh(dirac(0.3, -0.4, 0.39))
proj = np.outer(vec[:, 0], vec[:, 0].conj())
assert np.allclose(proj, 0.5 * (ID - 0.6 * SX + 0.8 * SY), atol=1e-13)


# (2) S = 4 kappa Sigma / k, polar coordinates in q = p - k, with k = 1
def exchange_direct(X, shape):
    def radial(phi):
        c, s = math.cos(phi), math.sin(phi)
        qmax = {"q": X, "p": -c + math.sqrt(X * X - s * s),
                "ellipse": (4 * X * X - 1) / (4 * X + 2 * c)}[shape]
        f = lambda q: (1 + q * c) / math.hypot(1 + q * c, q * s)
        edges = [0.0] + ([-c] if c < 0 else []) + [3.0, qmax]
        return sum(quad(f, lo, hi, epsabs=1e-10, epsrel=1e-11, limit=200)[0]
                   for lo, hi in zip(edges[:-1], edges[1:]))
    return 2 / PI * quad(radial, 0, PI, epsabs=1e-8, epsrel=1e-10, limit=200)[0]


X = 200.0
print("exchange S = 4 kappa Sigma/k at Lambda/k = 200 (dimensionless)")
direct = {}
for shape, formula, tol in (("ellipse", math.acosh(2 * X), 1e-6),
                            ("p", math.log(4 * X) - 0.5, 3e-5),  # O((k/Lambda)^2)
                            ("q", math.log(4 * X) + 0.5, 3e-5)):
    direct[shape] = exchange_direct(X, shape)
    print(f"  cutoff {shape}: quadrature {direct[shape]:.6f}  formula {formula:.6f}")
    assert abs(direct[shape] - formula) < tol
slope = (exchange_direct(2 * X, "p") - direct["p"]) / math.log(2)
assert abs(slope - 1) < 3e-5
print(f"  dS/dln(Lambda/k) = {slope:.6f}")
cj = lambda m: mp.binomial(2 * m, m) / mp.mpf(4) ** m
series = mp.mpf(1) / 3 + mp.nsum(
    lambda m: 2 * cj(m) * cj(m + 1) * (1 / (2 * m + 3) + 1 / (2 * m)), [1, mp.inf])
assert abs(series - (mp.log(4) - 0.5)) < 1e-8
print(f"  Legendre series {float(series):.8f}, ln4-1/2 = {math.log(4)-0.5:.8f}")

# (3) honeycomb lattice, a = 1, V = 1/distance, Sigma_AB(d) = -V(d) P_AB(d)
n = 1280
phase = np.exp(-2j * PI * np.arange(n) / n)
fk = 1 + phase[:, None] + phase[None, :]
rho = np.fft.fft2(fk / (2 * np.abs(fk))) / n**2
idx = np.fft.fftfreq(n, 1.0 / n)
Rx = idx[:, None] + 0.5 * idx[None, :]
Ry = 0.0 * idx[:, None] + 0.5 * math.sqrt(3) * idx[None, :]
dist = np.hypot(Rx + 0.5, Ry + 0.5 / math.sqrt(3))
keep = dist < 0.43 * n
sig_r, Rx, Ry = -(rho / dist)[keep], Rx[keep], Ry[keep]


def lattice_shift(k):
    total = 0.0
    for ang in 2 * PI * (np.arange(12) + 0.5) / 12:
        kx, ky = 4 * PI / 3 + k * math.cos(ang), k * math.sin(ang)
        h = -(1 + np.exp(-1j * kx) + np.exp(-1j * (kx + math.sqrt(3) * ky) / 2))
        sig = np.sum(sig_r * np.exp(1j * (kx * Rx + ky * Ry)))
        total += (sig * np.conj(h)).real / abs(h)
    return total / (12 * k)


s1, s2 = lattice_shift(0.04), lattice_shift(0.12)
lat_slope = (s1 - s2) / math.log(3)
print(f"lattice dE/k (a.u. vel): ka=0.04 {s1:.4f}, ka=0.12 {s2:.4f}")
print(f"  slope {lat_slope:.4f} (formula 0.25), Lambda_eff*a = {0.04*math.exp(4*s1):.2f}")
assert abs(lat_slope / 0.25 - 1) < 0.02  # sharp real-space truncation and (ka)^2 terms

# (4) polarizability from eigenvectors and occupations
v0, q = 0.39, 0.05
u, wu = gauss(200, 0, 1)
p = np.concatenate([q * u, q / u])
wp = np.concatenate([q * wu, q * wu / u**2])
phi, wphi = gauss(200, 0, PI)
px, py = np.outer(p, np.cos(phi)), np.outer(p, np.sin(phi))
e1, U1 = np.linalg.eigh(dirac(px, py, v0))
e2, U2 = np.linalg.eigh(dirac(px + q, py, v0))
overlap = np.abs(np.einsum("...as,...at->...st", U1.conj(), U2)) ** 2
weight = 2 * np.outer(p * wp, wphi) / (2 * PI) ** 2
print(f"polarizability at q = {q} 1/bohr, v = {v0} (1/(Ha bohr^2))")
for nu in (0.0, 0.02, 0.08):
    term = (overlap[..., 0, 1] / (1j * nu + e1[..., 0] - e2[..., 1])
            - overlap[..., 1, 0] / (1j * nu + e1[..., 1] - e2[..., 0]))
    pol = NF * np.sum(weight * term)
    formula = -NF * q * q / (16 * math.hypot(v0 * q, nu))
    assert abs(pol / formula - 1) < 1e-6
    print(f"  nu = {nu:.2f} Ha: band sum {pol.real:.7f}  formula {formula:.7f}")


# (5) closed forms and the unexpanded GW integrand
def closed_forms(alpha):
    lam = PI * NF * alpha / 8
    if abs(lam - 1) < 1e-8:
        I0 = 2.0
    elif lam < 1:
        I0 = 2 * math.acos(lam) / math.sqrt(1 - lam * lam)
    else:
        I0 = 2 * math.acosh(lam) / math.sqrt(lam * lam - 1)
    gam = 8 / (PI**2 * NF) * (1 - PI / (2 * lam) + I0 / (2 * lam))
    B = alpha * I0 / (2 * PI) - gam
    return lam, I0, B - gam, B, gam


def shell(k, om, v, kappa, static):
    """d Sigma / d ln Lambda on the cylinder |q| = 1, all frequencies."""
    t, wt = gauss(200, -PI / 2, PI / 2)
    nu, wnu = v * np.tan(t), v * wt / np.cos(t) ** 2
    ang = 2 * PI * np.arange(16) / 16
    V = 2 * PI / kappa
    pol = -NF / (16 * np.hypot(v, 0 * nu if static else nu))
    W = V / (1 - V * pol)
    H = dirac(k + np.cos(ang), np.sin(ang), v)
    G = np.linalg.inv(1j * (om + nu)[:, None, None, None] * ID - H[None])
    return -np.einsum("n,nmab->ab", wnu * W, G) * (2 * PI / 16) / (2 * PI) ** 3


def shell_AB(v, kappa, static, small=1e-3):
    B = np.trace(SX @ shell(small, 0.0, v, kappa, static)).real / (2 * v * small)
    A = -np.trace(shell(0.0, v * small, v, kappa, static)).imag / (2 * v * small)
    return A, B


def gamma_quad(lam):
    f = lambda th: math.sin(th) ** 2 / (1 + lam * math.sin(th))
    return 4 * lam / (PI**2 * NF) * quad(f, 0, PI, epsabs=0, epsrel=1e-11, limit=200)[0]


lam = 1e-4
first = (1 - gamma_quad(lam) / (2 * lam / (PI * NF))) / lam
assert abs(first - 8 / (3 * PI)) < 2e-4  # next term is O(lambda)
assert abs(gamma_quad(1e4) / (8 / (PI**2 * NF)) - 1) < 3e-4  # O(1/lambda)
print(f"small lambda slope: GW {first:.4f}, 8/(3pi) = {8/(3*PI):.4f}, static 1")
print(f"large lambda: GW {8/(PI**2*NF):.4f}, static {2/(PI*NF):.4f}")

# worked example
vel_au = pc["atomic unit of velocity"][0]
ha_ev = pc["Hartree energy in eV"][0]
a, k = 4.65, 0.002
cut = math.sqrt(4 * PI / math.sqrt(3)) / a
L = math.log(cut / k)
Lp, Lg = L + math.log(4) - 0.5, L + math.log(4) - 1.5
print(f"inputs: v0 = {v0} a.u. = {v0*vel_au:.4e} m/s, a = {a} bohr")
print(f"  k = {k} 1/bohr, v0 k = {v0*k:.6f} Ha = {v0*k*ha_ev*1e3:.2f} meV")
print(f"  Lambda = {cut:.5f} 1/bohr, Lambda/k = {cut/k:.2f}, L = {L:.5f}")
print(f"  p cutoff: L+ln4-1/2 = {Lp:.5f}, L+ln4-3/2 = {Lg:.5f}")
for kappa in (1.0, 5.0):
    alpha = 1 / (kappa * v0)
    lam, I0, A, B, g_gw = closed_forms(alpha)
    g_x, g_st = alpha / 4, alpha / (4 * (1 + PI * alpha / 2))
    A_num, B_num = shell_AB(v0, kappa, False)
    A_st, B_st = shell_AB(v0, kappa, True)
    assert abs(A_num - A) < 1e-5 and abs(B_num - B) < 1e-5
    assert abs(A_st) < 1e-5 and abs(B_st - g_st) < 1e-5
    assert abs(gamma_quad(lam) - g_gw) < 1e-10
    assert g_st < B_num - A_num < g_x
    # (6) flow equations
    b = PI * NF / (8 * kappa)
    v_st = b * lambertw(v0 / b * math.exp((v0 + L / (4 * kappa)) / b)).real
    flow = lambda f: solve_ivp(f, (0, L), [v0], rtol=1e-10, atol=1e-12).y[0, -1]
    ode_st = flow(lambda l, y: [0.25 / kappa / (1 + PI / (2 * kappa * y[0]))])
    ode_gw = flow(lambda l, y: [y[0] * closed_forms(1 / (kappa * y[0]))[4]])
    assert abs(ode_st - v_st) < 1e-7
    print(f"kappa = {kappa:.0f}: alpha = {alpha:.5f}, lambda = {lam:.5f}")
    print(f"  eps(q,0) = {1+lam:.5f}, I = {I0:.5f}, b = {b:.5f} a.u.")
    print(f"  gamma: exchange {g_x:.5f}, static {g_st:.5f}, GW {g_gw:.5f}")
    print(f"  gamma_GW/gamma_st = {g_gw/g_st:.4f}, gamma_x/gamma_GW = {g_x/g_gw:.4f}")
    print(f"  A = {A:.5f} (shell {A_num:.5f}), B = {B:.5f} (shell {B_num:.5f})")
    print(f"  static shell: |A| = {abs(A_st):.5f}, B = {B_st:.5f}; A*L = {A*L:.4f}")
    print(f"  v0(1+gamma L), a.u.: x {v0*(1+g_x*L):.4f}, "
          f"static {v0*(1+g_st*L):.4f}, GW {v0*(1+g_gw*L):.4f}")
    print(f"  p cutoff E/k, a.u.: x {v0*(1+g_x*Lp):.4f}, static {v0*(1+g_st*Lp):.4f}")
    print(f"  p cutoff dE/dk, a.u.: x {v0*(1+g_x*Lg):.4f}, static {v0*(1+g_st*Lg):.4f}")
    print(f"  resummed v, a.u.: static {v_st:.4f} (ODE {ode_st:.4f}), GW {ode_gw:.4f}")
    print(f"  resummed v, m/s: static {v_st*vel_au:.3e}, GW {ode_gw*vel_au:.3e}")
print("ALL CHECKS PASSED")
```

It prints:

```
exchange S = 4 kappa Sigma/k at Lambda/k = 200 (dimensionless)
  cutoff ellipse: quadrature 6.684610  formula 6.684610
  cutoff p: quadrature 6.184607  formula 6.184612
  cutoff q: quadrature 7.184610  formula 7.184612
  dS/dln(Lambda/k) = 1.000005
  Legendre series 0.88629436, ln4-1/2 = 0.88629436
lattice dE/k (a.u. vel): ka=0.04 1.3775, ka=0.12 1.1027
  slope 0.2502 (formula 0.25), Lambda_eff*a = 9.89
polarizability at q = 0.05 1/bohr, v = 0.39 (1/(Ha bohr^2))
  nu = 0.00 Ha: band sum -0.0320513  formula -0.0320513
  nu = 0.02 Ha: band sum -0.0223750  formula -0.0223750
  nu = 0.08 Ha: band sum -0.0075903  formula -0.0075903
small lambda slope: GW 0.8488, 8/(3pi) = 0.8488, static 1
large lambda: GW 0.2026, static 0.1592
inputs: v0 = 0.39 a.u. = 8.5320e+05 m/s, a = 4.65 bohr
  k = 0.002 1/bohr, v0 k = 0.000780 Ha = 21.22 meV
  Lambda = 0.57926 1/bohr, Lambda/k = 289.63, L = 5.66860
  p cutoff: L+ln4-1/2 = 6.55489, L+ln4-3/2 = 5.55489
kappa = 1: alpha = 2.56410, lambda = 4.02768
  eps(q,0) = 5.02768, I = 1.06140, b = 1.57080 a.u.
  gamma: exchange 0.64103, static 0.12750, GW 0.15031
  gamma_GW/gamma_st = 1.1789, gamma_x/gamma_GW = 4.2646
  A = 0.13252 (shell 0.13252), B = 0.28283 (shell 0.28283)
  static shell: |A| = 0.00000, B = 0.12750; A*L = 0.7512
  v0(1+gamma L), a.u.: x 1.8071, static 0.6719, GW 0.7223
  p cutoff E/k, a.u.: x 2.0287, static 0.7159
  p cutoff dE/dk, a.u.: x 1.7787, static 0.6662
  resummed v, a.u.: static 0.7597 (ODE 0.7597), GW 0.8336
  resummed v, m/s: static 1.662e+06, GW 1.824e+06
kappa = 5: alpha = 0.51282, lambda = 0.80554
  eps(q,0) = 1.80554, I = 2.14065, b = 0.31416 a.u.
  gamma: exchange 0.12821, static 0.07101, GW 0.07674
  gamma_GW/gamma_st = 1.0808, gamma_x/gamma_GW = 1.6706
  A = 0.02123 (shell 0.02123), B = 0.09797 (shell 0.09797)
  static shell: |A| = 0.00000, B = 0.07101; A*L = 0.1203
  v0(1+gamma L), a.u.: x 0.6734, static 0.5470, GW 0.5597
  p cutoff E/k, a.u.: x 0.7177, static 0.5715
  p cutoff dE/dk, a.u.: x 0.6677, static 0.5438
  resummed v, a.u.: static 0.5599 (ODE 0.5599), GW 0.5727
  resummed v, m/s: static 1.225e+06, GW 1.253e+06
ALL CHECKS PASSED
```
